# Missing oxygen in an amorphous oxide need not mean countable vacancies: a numerical check

```python
"""
Result under test: a fixed oxygen deficit does not fix the number of empty
oxygen sites, metal-metal bonds, undercoordinated cations or free electrons.
Part A: four explicit networks of equal composition M3O8 (cubic edge a = 1).
Part B: the cation pair left by a missing O. Symbols (eV, nm):
  u   shortening of the cation-cation gap (0 = pair without electrons)
  K   stiffness of the surroundings, log-normal over the film
  t   hopping t0*exp(u/lam);  U  repulsion of two electrons on one cation
  Delta  cation level above the conduction edge;  D  density of missing O
  u_max  largest shortening (ion cores touch);  mu  Fermi level from the edge
Force balance: K(u) = (dB/du)/u, with B the electronic energy gain.
All model parameters are rough values, not fitted to a material. Pairs with
one electron are stable here and the levels shallow, whereas oxygen vacancies
in oxides such as In-Ga-Zn oxide are usually calculated as deep and negative-U.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.ndimage import label
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import erfc, expit, logsumexp, ndtri, softmax

# ---------------- Part A: equal composition, different defects -------------
a_nm = 0.38
layers = 3
short = 1 / np.sqrt(2)          # normal O-O distance in units of a
touching = np.ones((3, 3, 3))   # grid points joined by face, edge or corner


def analyse(stack_vector):
    """Count defects in a block of octahedra lacking its top oxygen layer."""
    cell = np.array([[1, 0, 0], [0, 1, 0], stack_vector], float)
    metal = np.array([[0, 0, k] for k in range(layers)], float)
    oxygen = [[0.5, 0, k] for k in range(layers)]
    oxygen += [[0, 0.5, k] for k in range(layers)]
    oxygen += [[0, 0, k + 0.5] for k in range(layers - 1)]
    oxygen = np.array(oxygen, float)
    shifts = np.array([[i, j, k] for i in range(-2, 3)
                       for j in range(-2, 3) for k in (-1, 0, 1)]) @ cell
    all_m = (metal[None] + shifts[:, None]).reshape(-1, 3)
    all_o = (oxygen[None] + shifts[:, None]).reshape(-1, 3)
    tree_m, tree_o = cKDTree(all_m), cKDTree(all_o)
    coord_m = np.array([len(s) for s in tree_o.query_ball_point(metal, 0.55)])
    coord_o = np.array([len(s) for s in tree_m.query_ball_point(oxygen, 0.55)])
    direct = 0
    for site in metal:
        own = set(tree_o.query_ball_point(site, 0.55))
        for j in tree_m.query_ball_point(site, 0.75):
            if np.linalg.norm(all_m[j] - site) > 0.01:
                other = set(tree_o.query_ball_point(all_m[j], 0.55))
                direct += not (own & other)
    oo_min = tree_o.query(oxygen, k=2)[0][:, 1].min()
    fx = np.arange(40) / 40 - 0.5
    fz = np.arange(120) / 120
    grid = np.stack(np.meshgrid(fx, fx, fz, indexing="ij"), axis=-1)
    points = grid.reshape(-1, 3) @ cell
    dist_m, dist_o = tree_m.query(points)[0], tree_o.query(points)[0]
    holes = []
    for tol in (0.05, 0.10):    # room for an O bound to at least one cation
        room = (np.abs(dist_m - 0.5) <= 0.5 * tol + 1e-9)
        room &= dist_o >= short * (1 - tol)
        holes.append(label(room.reshape(40, 40, 120), structure=touching)[1])
    return dict(holes=holes, direct=direct // 2, five=int(sum(coord_m == 5)),
                cm=coord_m.mean(), co=coord_o.mean(), oo=oo_min,
                bonds=(coord_m.sum(), coord_o.sum()),
                volume=abs(np.linalg.det(cell)),
                n_m=len(metal), n_o=len(oxygen))


networks = {
    "rigid": analyse([0, 0, layers]),
    "closed": analyse([0, 0, layers - 1 + short]),
    "staggered": analyse([0.5, 0.5, layers - 1 + short]),
    "sheared": analyse([0.5, 0, layers - 0.5]),
}
expected = {"rigid": (1, 0, 2), "closed": (0, 1, 2),
            "staggered": (0, 0, 2), "sheared": (0, 0, 0)}
for name, net in networks.items():
    holes, direct, five = expected[name]
    assert net["holes"] == [holes, holes], (name, net["holes"])
    assert (net["direct"], net["five"]) == (direct, five), (name, net)
    assert net["bonds"][0] == net["bonds"][1]
    assert net["oo"] > short - 1e-9       # no oxygen pair is squeezed

# ---------------- Part B: cation pair in a soft or stiff film --------------
t0, lam, U, Delta, u_max = 0.60, 0.12, 1.00, 0.40, 0.07
D = 0.1                                   # nm^-3
oxygen_density = 50.0                     # nm^-3
mass_ratio, eps_r, cation_mass_u, thickness = 0.34, 10.0, 115.0, 40.0
T = 300.0
k_B = const.k / const.e
kT = k_B * T
h2m = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18


def hopping(u):
    return t0 * np.exp(u / lam)


def gain(u, electrons):
    t = hopping(u)
    return t if electrons == 1 else np.sqrt(U**2 / 4 + 4 * t**2) - U / 2


def stiffness_at(u, electrons):
    """Stiffness for which the relaxed shortening equals u."""
    t = hopping(u)
    if electrons == 1:
        return t / (lam * u)
    return 4 * t**2 / (lam * u * np.sqrt(U**2 / 4 + 4 * t**2))


def relaxed_gap(K, electrons):
    u = np.linspace(1e-5, u_max, 4001)
    return np.interp(K, stiffness_at(u, electrons)[::-1], u[::-1])


def sector_levels(t):
    """All pair levels for 0 to 4 electrons, cation level set to zero."""
    root, zero = np.sqrt(U**2 / 4 + 4 * t**2), 0 * t
    return [[zero], [-t, -t, t, t],
            [U / 2 - root, zero, zero, zero, zero + U, U / 2 + root],
            [U - t, U - t, U + t, U + t], [zero + 2 * U]]


# Full Fock-space diagonalization; a tag of 10 eV per electron marks sectors.
lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
modes = []
for i in range(4):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, sign if j < i else lower if j == i else one)
    modes.append(op)
number = [c.T @ c for c in modes]
t_test = 0.83
H = U * (number[0] @ number[1] + number[2] @ number[3]) + 10 * sum(number)
for s in (0, 1):
    hop = modes[s].T @ modes[s + 2]
    H = H - t_test * (hop + hop.T)
listed = [e + 10 * N for N, lev in enumerate(sector_levels(t_test))
          for e in lev]
assert np.allclose(np.linalg.eigvalsh(H), np.sort(listed), atol=1e-10)

# Force balance against brute-force minimization of the energy.
u_grid = np.linspace(0, u_max, 1401)
for electrons in (1, 2):
    assert np.all(np.diff(stiffness_at(u_grid[1:], electrons)) < 0)
    for K in (100.0, 250.0, 300.0, 600.0, 1500.0):
        energy = 0.5 * K * u_grid**2 - gain(u_grid, electrons)
        brute = u_grid[np.argmin(energy)]
        assert abs(brute - relaxed_gap(K, electrons)) < 1e-4


def sample_stiffness(median, sigma, size):
    return median * np.exp(sigma * ndtri((np.arange(size) + 0.5) / size))


def open_fraction(cutoff, median, sigma):
    x = np.log(stiffness_at(cutoff, 2) / median)
    return 0.5 * erfc(x / (sigma * np.sqrt(2)))


films = {"soft": (150.0, 0.4), "medium": (300.0, 0.4), "stiff": (1500.0, 0.1)}
cutoffs = np.array([0.02, 0.03, 0.04, 0.05])
K_many = sample_stiffness(*films["medium"], 4000)
energy = 0.5 * K_many[:, None] * u_grid**2 - gain(u_grid, 2)
u_brute = u_grid[np.argmin(energy, axis=1)]
for cut in cutoffs:
    counted = np.mean(u_brute < cut)
    assert abs(counted - open_fraction(cut, *films["medium"])) < 0.005
medium_open = open_fraction(cutoffs, *films["medium"])
stiff_open = open_fraction(cutoffs, *films["stiff"])
assert np.ptp(medium_open) > 0.2 and np.ptp(stiff_open) < 0.01


def band_density(mu):
    """Electrons per nm^3 in a parabolic band, with energy = x^2."""
    x = np.linspace(0, np.sqrt(max(mu, 0) + 40 * kT), 3001)
    integral = trapezoid(2 * x**2 * expit((mu - x**2) / kT), x)
    return integral / (2 * np.pi**2 * h2m**1.5)


exact = -mp.gamma(1.5) * mp.re(mp.polylog(1.5, -mp.e**2))
exact = float(exact) * (kT / h2m)**1.5 / (2 * np.pi**2)
assert abs(band_density(2 * kT) / exact - 1) < 1e-4


def relaxed_energies(K, level):
    rows = [np.zeros_like(K)]
    for N in (1, 2):
        u = relaxed_gap(K, N)
        rows.append(N * level - gain(u, N) + 0.5 * K * u**2)
    rows[1] = rows[1] - kT * np.log(2)    # two spin directions
    return np.array(rows)


def free_energies(K, level, temperature):
    """Classical integral over the gap, all electronic levels included."""
    beta = 1 / (k_B * temperature)
    u = np.linspace(-0.08, u_max, 501)
    elastic = 0.5 * K[:, None] * u**2
    rows = []
    for N, lev in enumerate(sector_levels(hopping(u))):
        total = np.array(lev)[:, None, :] + elastic[None] + N * level
        rows.append(-logsumexp(-beta * total, axis=(0, 2)) / beta)
    return np.array(rows)


def neutrality(G):
    N = np.arange(len(G))[:, None]

    def weights(mu):
        return softmax((N * mu - G) / kT, axis=0)

    def imbalance(mu):
        return band_density(mu) - D * np.mean(np.sum((2 - N) * weights(mu), 0))

    mu = brentq(imbalance, -0.5, 1.0, xtol=1e-10)
    return mu, band_density(mu), weights(mu)


results = {}
for name, (median, sigma) in films.items():
    K = sample_stiffness(median, sigma, 400)
    mu, n, w = neutrality(relaxed_energies(K, Delta))
    gaps = np.array([0 * K, relaxed_gap(K, 1), relaxed_gap(K, 2)])
    opened = [np.mean(np.sum(w * (gaps < cut), axis=0)) for cut in cutoffs]
    n_full = neutrality(free_energies(K, Delta, T))[1]
    results[name] = (mu, n, w.mean(axis=1), opened, n_full)
assert results["soft"][1] < results["medium"][1] < results["stiff"][1]
# Gap vibrations and excited levels are absent from the relaxed energies;
# they shift them by a fraction of kT at a median site, and by more where the
# pair closes to contact, hence the wide tolerance.
assert abs(results["medium"][4] / results["medium"][1] - 1) < 0.3

# Oxygen exchange of a neutral median site at 600 K.
T_ex, K_med = 600.0, films["medium"][0]
u2 = float(relaxed_gap(K_med, 2))
u1 = float(relaxed_gap(K_med, 1))
relax = gain(u2, 2) - 0.5 * K_med * u2**2 - gain(0.0, 2)
u_wide = np.linspace(-0.08, u_max, 3001)
elastic = 0.5 * K_med * u_wide**2
z_soft = trapezoid(np.exp((gain(u_wide, 2) - gain(0.0, 2) - elastic)
                          / (k_B * T_ex)), u_wide)
z_rigid = trapezoid(np.exp(-elastic / (k_B * T_ex)), u_wide)
relax_thermal = k_B * T_ex * np.log(z_soft / z_rigid)
assert abs(relax_thermal - relax) < 0.03  # vibrational part, below kT
ratio = np.exp(2 * relax / (k_B * T_ex))
ratio_thermal = np.exp(2 * relax_thermal / (k_B * T_ex))

# Sizes of neglected effects.
spacing = D**(-1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r * spacing * 1e-9)
K_sample = sample_stiffness(*films["medium"], 400)
n_shift = [neutrality(relaxed_energies(K_sample, Delta + s * coulomb))[1]
           for s in (-1, 1)]
K_SI = K_med * const.e * 1e18
pair_mass = cation_mass_u * const.atomic_mass / 2
omega = np.sqrt(K_SI / pair_mass)
zero_point = np.sqrt(const.hbar / (2 * pair_mass * omega)) * 1e9
thermal = np.sqrt(kT / K_med)

# ---------------- Output ---------------------------------------------------
first = networks["rigid"]
print(f"Networks: M{first['n_m']}O{first['n_o']} per column, a = {a_nm} nm")
print(f"Surplus electrons per column (M6+): {6*first['n_m']-2*first['n_o']}")
print("name: empty O sites, unbridged M-M, fivefold M, mean cM, mean cO, V/a^3")
for name, net in networks.items():
    print(f" {name}: {net['holes'][1]}, {net['direct']}, {net['five']}, "
          f"{net['cm']:.3f}, {net['co']:.3f}, {net['volume']:.3f}")
print(f"Unbridged M-M distance (closed): {short*a_nm:.3f} nm")
print(f"t0, U, Delta = {t0}, {U}, {Delta} eV; lam, u_max = {lam}, {u_max} nm")
print(f"Deficit D = {D*1e21:.2e} cm^-3; O density {oxygen_density*1e21:.1e} cm^-3")
print(f"Deficit / remaining oxygen = {100*D/oxygen_density:.2f} %")
print(f"Electrons if all released, 2D = {2*D*1e21:.2e} cm^-3")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV, band mass = {mass_ratio} m_e")
print(f"Median site K = {K_med:.0f} eV/nm^2 = {K_SI:.1f} N/m")
print(f" shortening with 1, 2 electrons: {u1:.4f}, {u2:.4f} nm")
print(f" pair gain B2 unrelaxed, at relaxed gap: {gain(0.0,2):.3f}, "
      f"{gain(u2,2):.3f} eV")
print(f" elastic cost {0.5*K_med*u2**2:.3f} eV, net relaxation {relax:.3f} eV")
print(f"Stiffness below which pair closes to contact: "
      f"{stiffness_at(u_max,2):.0f} eV/nm^2")
print("Cutoff (nm), K(cutoff) (eV/nm^2), neutral open fraction medium, stiff")
for cut, m, s in zip(cutoffs, medium_open, stiff_open):
    print(f" {cut:.2f}, {stiffness_at(cut,2):.0f}, {m:.3f}, {s:.3f}")
for name, (mu, n, w, opened, n_full) in results.items():
    print(f"Film {name}: K median {films[name][0]:.0f} eV/nm^2, "
          f"sigma {films[name][1]}")
    print(f" mu = {mu:.4f} eV, n = {n*1e21:.2e} cm^-3, n/2D = {n/(2*D):.3f}")
    print(f" pairs with 0, 1, 2 electrons: {w[0]:.3f}, {w[1]:.3f}, {w[2]:.3f}")
    print(" open fraction at the four cutoffs: "
          + ", ".join(f"{x:.3f}" for x in opened))
    print(f" n with gap motion and excited levels = {n_full*1e21:.2e} cm^-3")
sheet = results["medium"][1] * thickness * 1e14
print(f"Medium film, {thickness:.0f} nm: sheet density {sheet:.2e} cm^-2")
print(f"Exchange at {T_ex:.0f} K, neutral pairs only: half-filling pressure ratio relaxed/rigid "
      f"{ratio:.2e}")
print(f" same with thermal gap motion: {ratio_thermal:.2e} "
      f"(free-energy gain {relax_thermal:.3f} eV)")
print(f"Mean deficit spacing {spacing:.2f} nm; Coulomb shift {coulomb:.3f} eV "
      f"(eps_r = {eps_r:.0f})")
print(f" medium n for Delta -/+ this shift: {n_shift[0]*1e21:.2e}, "
      f"{n_shift[1]*1e21:.2e} cm^-3")
print(f"Gap spread, bare K: zero-point {zero_point:.4f} nm (cation "
      f"{cation_mass_u:.0f} u), thermal {thermal:.4f} nm")
print(f"Degeneracy mu/kT, medium film: {results['medium'][0]/kT:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Networks: M3O8 per column, a = 0.38 nm
Surplus electrons per column (M6+): 2
name: empty O sites, unbridged M-M, fivefold M, mean cM, mean cO, V/a^3
 rigid: 1, 0, 2, 5.333, 2.000, 3.000
 closed: 0, 1, 2, 5.333, 2.000, 2.707
 staggered: 0, 0, 2, 5.333, 2.000, 2.707
 sheared: 0, 0, 0, 6.000, 2.250, 2.500
Unbridged M-M distance (closed): 0.269 nm
t0, U, Delta = 0.6, 1.0, 0.4 eV; lam, u_max = 0.12, 0.07 nm
Deficit D = 1.00e+20 cm^-3; O density 5.0e+22 cm^-3
Deficit / remaining oxygen = 0.20 %
Electrons if all released, 2D = 2.00e+20 cm^-3
T = 300 K, kT = 0.0259 eV, band mass = 0.34 m_e
Median site K = 300 eV/nm^2 = 48.1 N/m
 shortening with 1, 2 electrons: 0.0196, 0.0478 nm
 pair gain B2 unrelaxed, at relaxed gap: 0.800, 1.356 eV
 elastic cost 0.343 eV, net relaxation 0.213 eV
Stiffness below which pair closes to contact: 249 eV/nm^2
Cutoff (nm), K(cutoff) (eV/nm^2), neutral open fraction medium, stiff
 0.02, 557, 0.061, 1.000
 0.03, 407, 0.223, 1.000
 0.04, 334, 0.393, 1.000
 0.05, 293, 0.525, 1.000
Film soft: K median 150 eV/nm^2, sigma 0.4
 mu = 0.0220 eV, n = 7.10e+18 cm^-3, n/2D = 0.035
 pairs with 0, 1, 2 electrons: 0.000, 0.071, 0.929
 open fraction at the four cutoffs: 0.040, 0.070, 0.072, 0.076
 n with gap motion and excited levels = 7.55e+18 cm^-3
Film medium: K median 300 eV/nm^2, sigma 0.4
 mu = 0.0986 eV, n = 3.04e+19 cm^-3, n/2D = 0.152
 pairs with 0, 1, 2 electrons: 0.000, 0.304, 0.696
 open fraction at the four cutoffs: 0.299, 0.345, 0.430, 0.533
 n with gap motion and excited levels = 2.99e+19 cm^-3
Film stiff: K median 1500 eV/nm^2, sigma 0.1
 mu = 0.1762 eV, n = 6.84e+19 cm^-3, n/2D = 0.342
 pairs with 0, 1, 2 electrons: 0.000, 0.684, 0.316
 open fraction at the four cutoffs: 1.000, 1.000, 1.000, 1.000
 n with gap motion and excited levels = 6.82e+19 cm^-3
Medium film, 40 nm: sheet density 1.22e+14 cm^-2
Exchange at 600 K, neutral pairs only: half-filling pressure ratio relaxed/rigid 3.80e+03
 same with thermal gap motion: 5.26e+03 (free-energy gain 0.222 eV)
Mean deficit spacing 2.15 nm; Coulomb shift 0.067 eV (eps_r = 10)
 medium n for Delta -/+ this shift: 1.79e+19, 4.41e+19 cm^-3
Gap spread, bare K: zero-point 0.0050 nm (cation 115 u), thermal 0.0093 nm
Degeneracy mu/kT, medium film: 3.81
ALL CHECKS PASSED
```
